**Parity-forbidden absorption edge of Cu2O**

The program tests why the lowest direct edge of Cu2O is weak: the momentum element between its two even band-edge states vanishes at k = 0 and is linear in k nearby. Relative to an allowed edge, the absorption is (2/3)(C/P)²k² without electron-hole attraction and (2/3)(C/P)²(k² + 1/a²) with it. Here C is the slope of the forbidden element, P the allowed momentum element, k the wave vector and a the exciton radius.

It asserts the parity of Bloch sums on the cuprite lattice and compares the k·p formula and its direction law with direct diagonalization of a model cubic crystal. Further assertions cover the spin-orbit factor, the k-space sums, the absorption prefactor, the Coulomb factors and the p-line weights. For rough Cu2O-like parameters at 0.05 eV above the gap, the output gives 286 cm⁻¹ for the forbidden edge and about 64 000 cm⁻¹ for the allowed reference, both with attraction. The phonon-assisted background, about 63 cm⁻¹, is only a rough model value: it scales with the squares of the chosen deformation potential and of the chosen momentum coupling Q_E, and it includes only the 1s exciton of the upper valence doublet.

## Check in Python

```python
"""Why the lowest direct absorption edge of Cu2O is weak.

Result under test: the conduction edge (A1g) and valence edge (T2g, upper
spin-orbit doublet) are both even, so the momentum element is zero at k = 0 and
    p = C * t,  t = (ey kz + ez ky, ez kx + ex kz, ex ky + ey kx)
near it. The absorption strength relative to an allowed edge is
    (2/3) (C/P)^2 k^2            without electron-hole attraction,
    (2/3) (C/P)^2 (k^2 + 1/a^2)  with it.
Symbols: e polarization, k wave vector, P and Q momentum couplings to a remote
odd T1u level, a exciton radius, mu reduced mass, W = |e.p|^2 summed over both
spin doublets, S = W summed over k per volume and energy.
Atomic units are used unless a name carries another unit.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from sympy.physics.hydrogen import R_nl

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_A = BOHR_M * 1e10
BOHR_CM = BOHR_M * 1e2
LIGHT = 1 / const.fine_structure
rng = np.random.default_rng(4)


def unit_vector():
    v = rng.normal(size=3)
    return v / np.linalg.norm(v)


# ---- Parity of zone-centre Bloch sums on the cuprite lattice (cell edge 1)
cu_sites = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
o_site = np.array([[.25, .25, .25]])
axis = (np.arange(12) + 0.5) / 12 - 0.5
points = np.array(list(itertools.product(axis, repeat=3)))
cells = np.array(list(itertools.product((-1, 0, 1), repeat=3)))


def bloch_parity(sites, kind):
    """Overlap of a Bloch sum with its image under inversion at a Cu site."""
    f, f_inv = np.zeros(len(points)), np.zeros(len(points))
    for site in sites:
        quadratic, linear = rng.normal(size=(3, 3)), rng.normal(size=3)
        constant = rng.normal()
        for cell in cells:
            for sign, out in ((1, f), (-1, f_inv)):
                d = sign * points - site - cell
                shape = np.exp(-np.sum(d**2, axis=1) / 0.15**2)
                if kind == "sd":
                    poly = constant + 20 * np.einsum(
                        "ri,ij,rj->r", d, quadratic, d)
                elif kind == "p":
                    poly = d @ linear
                else:
                    poly = 1.0
                out += poly * shape
    return np.sum(f * f_inv) / np.sum(f * f)


parity_sd = bloch_parity(cu_sites, "sd")
parity_p = bloch_parity(cu_sites, "p")
parity_o = bloch_parity(o_site, "s")
assert abs(parity_sd - 1) < 1e-9 and abs(parity_p + 1) < 1e-9
assert abs(parity_o) < 0.1   # one O sublattice alone has no parity

# ---- Cubic plane-wave crystal: direct diagonalization against the k.p sum
G = np.array([g for g in itertools.product(range(-3, 4), repeat=3)
              if np.dot(g, g) <= 9])
difference = G[:, None, :] - G[None, :, :]
potential = -0.4 * np.exp(-0.3 * np.sum(difference**2, axis=2))
index = {tuple(g): i for i, g in enumerate(G)}
invert = [index[tuple(-g)] for g in G]
swap = [index[(g[1], g[0], g[2])] for g in G]


def crystal(k):
    kinetic = 0.5 * np.sum((G + k)**2, axis=1)
    return np.linalg.eigh(np.diag(kinetic) + potential)


levels, states = crystal(np.zeros(3))
groups, start = [], 0
for i in range(1, len(levels) + 1):
    if i == len(levels) or levels[i] - levels[i - 1] > 1e-7:
        u = states[:, start:i]
        groups.append((list(range(start, i)), round(np.sum(u * u[invert])),
                       round(np.sum(u * u[swap]))))
        start = i
val = next(g[0] for g in groups if len(g[0]) == 3 and g[1:] == (3, 1))
con = next(g[0][0] for g in groups
           if len(g[0]) == 1 and g[1:] == (1, 1) and g[0][0] > val[-1])
others = [i for i in range(len(levels)) if i != con and i not in val]


def direct_strength(e, k):
    _, u = crystal(k)
    return np.sum((u[:, con] @ (((G + k) @ e)[:, None] * u[:, val]))**2)


def kp_strength(e, k):
    pe = states.T @ ((G @ e)[:, None] * states)
    pk = states.T @ ((G @ k)[:, None] * states)
    total = 0.0
    for v in val:
        amplitude = sum(pe[con, n] * pk[n, v] / (levels[v] - levels[n])
                        + pk[con, n] * pe[n, v] / (levels[con] - levels[n])
                        for n in others)
        total += amplitude**2
    return total


levi = np.zeros((3, 3, 3))
for i, j, m in itertools.permutations(range(3)):
    levi[i, j, m] = (i - j) * (j - m) * (m - i) / 2


def direction_vector(e, k):
    return np.einsum("aij,i,...j->...a", abs(levi), e, k)


small = 1e-4
ex, ey = np.eye(3)[0], np.eye(3)[1]
c2_crystal = direct_strength(ex, small * ey) / small**2
assert c2_crystal > 1e-4
for _ in range(4):
    e, k = unit_vector(), small * unit_vector()
    got = direct_strength(e, k)
    assert abs(got / kp_strength(e, k) - 1) < 1e-3
    t = direction_vector(e, k)
    assert abs(got / (c2_crystal * np.dot(t, t)) - 1) < 1e-3
growth = direct_strength(ex, 2 * small * ey) / direct_strength(ex, small * ey)
assert abs(growth - 4) < 1e-2
parallel = direct_strength(ex, small * ex) / (c2_crystal * small**2)
assert parallel < 1e-5
zero_centre = direct_strength(ex, np.zeros(3))
assert zero_centre < 1e-20
odd = [i for g in groups if g[1] == -len(g[0]) for i in g[0]]
odd_strength = np.sum((states[:, con] @ (G[:, :1] * states[:, odd]))**2)
assert odd_strength > 1e-2   # the same state does couple to odd states

# ---- Example parameters: rough Cu2O regime and round model choices
gap_eV, odd_gap_eV, remote_eV, so_eV = 2.1, 2.6, 10.0, 0.13
mass_e, mass_h, permittivity, n_ref = 1.0, 0.6, 7.5, 3.0
coupling_A = 0.5             # P = Q = Q_E in hbar/angstrom
excess_eV, film_nm, temperature = 0.05, 500.0, 300.0
phonon_eV, deform_eV_A, density_g = 0.0136, 2.0, 6.1
grain_nm, field_MV = 50.0, 0.05

P = Q = Q_E = coupling_A * BOHR_A
mu = mass_e * mass_h / (mass_e + mass_h)
gap, remote, so = gap_eV / HARTREE, remote_eV / HARTREE, so_eV / HARTREE
C = P * Q * (1 / (remote + gap) + 1 / remote)
radius = permittivity / mu
rydberg = mu / (2 * permittivity**2)
excess = excess_eV / HARTREE
k_ex = np.sqrt(2 * mu * excess)

# ---- 14-band Hamiltonian: value of C and the spin-orbit doublet factor
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin_orbit = sum(-(so / 3) * np.kron(-1j * levi[a], pauli[a])
                 for a in range(3))
momentum = np.zeros((3, 7, 7), complex)
for i in range(3):
    momentum[i, 0, 1 + i] = 1j * P
    momentum[i, 1:4, 4:7] = 1j * Q * abs(levi[:, i, :])
    momentum[i] += momentum[i].conj().T
momentum14 = np.array([np.kron(m, np.eye(2)) for m in momentum])
base = np.kron(np.diag([gap] + [gap + remote] * 3 + [-2 * so / 3] * 3),
               np.eye(2)).astype(complex)
base[8:, 8:] += spin_orbit


def band_strength(e, k):
    _, u = np.linalg.eigh(base + np.einsum("i,ijk->jk", k, momentum14))
    pe = np.einsum("i,ijk->jk", e, momentum14)
    return np.sum(abs(u[:, 6:8].conj().T @ pe @ u[:, 4:6])**2)


for _ in range(5):
    e, k = unit_vector(), 1e-3 * unit_vector()
    t = direction_vector(e, k)
    assert abs(band_strength(e, k) / (2 / 3 * C**2 * (t @ t)) - 1) < 2e-3
pairs = [(unit_vector(), k_ex * unit_vector()) for _ in range(300)]
linear_sum = sum(2 / 3 * C**2 * np.sum(direction_vector(e, k)**2)
                 for e, k in pairs)
mixing_ratio = sum(band_strength(e, k) for e, k in pairs) / linear_sum

# ---- Absorption strengths against an explicit sum over k
doublet = np.linalg.eigh(spin_orbit)[1][:, -2:].reshape(3, 2, 2)


def doublet_strength(v):
    m = np.einsum("...a,asd->...sd", v, doublet)
    return np.sum(abs(m)**2, axis=(-1, -2))


def s_forbidden(E):
    return 4 / 9 * C**2 * mu * (2 * mu * E)**1.5 / (2 * np.pi**2)


def s_allowed(E):
    return 2 / 3 * P**2 * mu * np.sqrt(2 * mu * E) / (2 * np.pi**2)


line = ((np.arange(60) + 0.5) / 30 - 1) * k_ex
grid = np.stack(np.meshgrid(line, line, line), axis=-1).reshape(-1, 3)
grid = grid[np.sum(grid**2, axis=1) < k_ex**2]
weight = (k_ex / 30)**3 / (2 * np.pi)**3
for e in (ex, unit_vector()):
    summed = weight * np.sum(doublet_strength(C * direction_vector(e, grid)))
    assert abs(summed / quad(s_forbidden, 0, excess)[0] - 1) < 1e-2
    summed = weight * len(grid) * doublet_strength(P * e)
    assert abs(summed / quad(s_allowed, 0, excess)[0] - 1) < 1e-2

# ---- Absorption prefactor: sum rule for one electron in a quartic well
lower = np.diag(np.sqrt(np.arange(1, 80)), 1)
x_op, p_op = (lower + lower.T) / np.sqrt(2), (lower - lower.T) / np.sqrt(2)
well = -p_op @ p_op / 2 + x_op @ x_op / 2 + 0.1 * np.linalg.matrix_power(
    x_op, 4)
ew, uw = np.linalg.eigh(well)
p0 = uw.T @ p_op @ uw[:, 0]
sum_rule = 4 * np.pi**2 * np.sum(p0[1:]**2 / (ew[1:] - ew[0]))
assert abs(sum_rule / (2 * np.pi**2) - 1) < 1e-5


def alpha_cm(strength, omega):
    return 4 * np.pi**2 * strength / (n_ref * LIGHT * omega) / BOHR_CM


# ---- Coulomb factors against outward integration of the radial equation
def coulomb_factors(E):
    g = np.sqrt(rydberg / E)
    s0 = 2 * np.pi * g / (1 - np.exp(-2 * np.pi * g))
    return s0, s0 * (1 + g**2)


def integrated_factor(l, ka):
    r0, r1 = 1e-4, 400.0
    begin = [r0**(l + 1) * (1 - r0 / (l + 1)),
             (l + 1) * r0**l - (l + 2) / (l + 1) * r0**(l + 1)]
    sol = solve_ivp(
        lambda r, u: [u[1], (l * (l + 1) / r**2 - 2 / r - ka**2) * u[0]],
        (r0, r1), begin, method="DOP853", rtol=1e-10, atol=1e-16)
    u, du = sol.y[:, -1]
    local = np.sqrt(ka**2 + 2 / r1 - l * (l + 1) / r1**2)
    amplitude2 = (u**2 * local + du**2 / local) / ka
    free2 = (1 / ka)**2 if l == 0 else (3 / ka**2)**2
    return free2 / amplitude2


for E in (excess, 4 * excess):
    for l in (0, 1):
        numeric = integrated_factor(l, np.sqrt(2 * mu * E) * radius)
        assert abs(numeric / coulomb_factors(E)[l] - 1) < 1e-3
r = sp.symbols("r", positive=True)
slopes = [float(sp.limit(R_nl(n, 1, r, 1) / r, r, 0))**2 for n in range(2, 6)]
for n, slope in zip(range(2, 6), slopes):
    assert abs(slope / (4 * (n**2 - 1) / (9 * n**5)) - 1) < 1e-10

# ---- Phonon-assisted background into the moving 1s exciton
e_tensors = [np.diag([-1, -1, 2]) / np.sqrt(6), np.diag([1, -1, 0]) / np.sqrt(2)]
e = unit_vector()
orbital_sum = sum(doublet_strength(Q_E * (m @ e)) for m in e_tensors)
assert abs(orbital_sum / (4 / 9 * Q_E**2) - 1) < 1e-10
contact = 1 / np.sqrt(np.pi * radius**3)
k_integral = quad(lambda q: q**2 / (1 + q**2)**2, 0, np.inf)[0]
contact_k = 8 * np.sqrt(np.pi * radius**3) * k_integral / (
    2 * np.pi**2 * radius**3)
assert abs(contact_k / contact - 1) < 1e-6
thermal_eV = const.k * temperature / const.e
occupation = 1 / np.expm1(phonon_eV / thermal_eV)
phonon = phonon_eV / HARTREE
density = density_g * 1e3 * BOHR_M**3 / const.m_e
deform = deform_eV_A / HARTREE * BOHR_A


def exciton_dos(E):
    return (mass_e + mass_h)**1.5 * np.sqrt(2 * E) / (2 * np.pi**2)


omega = gap + excess
detuning = odd_gap_eV / HARTREE - omega
s_phonon = (4 / 9 * Q_E**2 * deform**2 / (2 * density * phonon * detuning**2)
            * contact**2
            * ((occupation + 1) * exciton_dos(excess + rydberg - phonon)
               + occupation * exciton_dos(excess + rydberg + phonon)))

# ---- Example results
f0, f1 = coulomb_factors(excess)
a_forb, a_allow = (alpha_cm(s(excess), omega) for s in (s_forbidden, s_allowed))
a_forb_c, a_allow_c = a_forb * f1, a_allow * f0
ratio_free = 2 / 3 * (C * k_ex / P)**2
ratio_coul = 2 / 3 * (C / P)**2 * (k_ex**2 + 1 / radius**2)
assert abs(a_forb / a_allow / ratio_free - 1) < 1e-10
assert abs(a_forb_c / a_allow_c / ratio_coul - 1) < 1e-10
tiny = 1e-6 / HARTREE
edge_forb = alpha_cm(s_forbidden(tiny) * coulomb_factors(tiny)[1], gap)
edge_allow = alpha_cm(s_allowed(tiny) * coulomb_factors(tiny)[0], gap)
a_phonon = alpha_cm(s_phonon, omega)
film_cm = film_nm * 1e-7
radius_nm = radius * BOHR_A / 10
rydberg_eV = rydberg * HARTREE
field_scale = rydberg_eV / (radius_nm * 1e-7) / 1e6

print(f"Parity of Cu s+d Bloch sums: {parity_sd:+.3f}")
print(f"Parity of Cu p Bloch sums: {parity_p:+.3f}")
print(f"Inversion overlap, one O sublattice: {abs(parity_o):.3f}")
print(f"Crystal test: strength at k=0: {zero_centre:.1e} a.u.")
print(f"Crystal test: strength ratio, k doubled: {growth:.4f}")
print(f"Crystal test: e and k on same axis, relative: {parallel:.1e}")
print(f"Crystal test: C squared: {c2_crystal:.4f}")
print(f"Input gap: {gap_eV} eV; odd-band gap: {odd_gap_eV} eV")
print(f"Input remote level above conduction edge: {remote_eV} eV")
print(f"Input spin-orbit splitting: {so_eV} eV")
print(f"Input masses: electron {mass_e}, hole {mass_h} m_e")
print(f"Input permittivity: {permittivity}; index: {n_ref}")
print(f"Input couplings P=Q=Q_E: {coupling_A} hbar/angstrom")
print(f"Input energy above gap: {excess_eV} eV")
print(f"Input film: {film_nm:.0f} nm at {temperature:.0f} K")
print(f"Input phonon energy: {phonon_eV} eV")
print(f"Input deformation potential: {deform_eV_A} eV/angstrom")
print(f"Input density: {density_g} g/cm3")
print(f"Input grain: {grain_nm:.0f} nm; field: {field_MV} MV/cm")
print(f"P in atomic units: {P:.4f}")
print(f"Reduced mass: {mu:.4f} m_e")
print(f"Slope C (dimensionless): {C:.4f}")
print(f"k at this energy: {k_ex / BOHR_A:.4f} 1/angstrom")
print(f"C*k: {C * k_ex / BOHR_A:.4f} hbar/angstrom")
print(f"Exciton radius: {radius_nm:.3f} nm")
print(f"Exciton Rydberg: {rydberg_eV:.4f} eV")
print(f"Forbidden/allowed, no attraction: {ratio_free:.3e}")
print(f"Forbidden/allowed, with attraction: {ratio_coul:.3e}")
print(f"Forbidden alpha, no attraction: {a_forb:.2f} 1/cm")
print(f"Allowed alpha, no attraction: {a_allow:.0f} 1/cm")
print(f"Coulomb factor allowed: {f0:.3f}; forbidden: {f1:.3f}")
print(f"Forbidden alpha, with attraction: {a_forb_c:.1f} 1/cm")
print(f"Allowed alpha, with attraction: {a_allow_c:.0f} 1/cm")
print(f"Threshold alpha forbidden: {edge_forb:.1f} 1/cm")
print(f"Threshold alpha allowed: {edge_allow:.0f} 1/cm")
print(f"Threshold forbidden/allowed: {edge_forb / edge_allow:.3e}")
print(f"Film absorbs, forbidden: {100 * -np.expm1(-a_forb_c * film_cm):.2f} %")
print(f"Film absorbs, allowed: {100 * -np.expm1(-a_allow_c * film_cm):.1f} %")
print("p-line weights n=2..5 relative to n=2: "
      + ", ".join(f"{s / slopes[0]:.3f}" for s in slopes))
print(f"Phonon occupation: {occupation:.3f}")
print(f"Phonon-assisted alpha (rough): {a_phonon:.0f} 1/cm")
print(f"Phonon-assisted/forbidden direct: {a_phonon / a_forb_c:.2f}")
print(f"(Photon momentum * radius)^2: "
      f"{(n_ref * omega / LIGHT * radius)**2:.2e}")
print(f"14-band strength/linear law at this k: {mixing_ratio:.3f}")
print(f"Hole energy/spin-orbit splitting: {excess * mu / mass_h / so:.3f}")
print(f"Thermal energy: {thermal_eV:.4f} eV")
print(f"Thermal energy/exciton Rydberg: {thermal_eV / rydberg_eV:.3f}")
print(f"Exciton field scale: {field_scale:.3f} MV/cm")
print(f"Film field/exciton field scale: {field_MV / field_scale:.3f}")
print(f"(Exciton radius/grain size)^2: {(radius_nm / grain_nm)**2:.2e}")
print("success")
```

Output:

```
Parity of Cu s+d Bloch sums: +1.000
Parity of Cu p Bloch sums: -1.000
Inversion overlap, one O sublattice: 0.000
Crystal test: strength at k=0: 1.7e-31 a.u.
Crystal test: strength ratio, k doubled: 4.0000
Crystal test: e and k on same axis, relative: 2.2e-24
Crystal test: C squared: 2.8876
Input gap: 2.1 eV; odd-band gap: 2.6 eV
Input remote level above conduction edge: 10.0 eV
Input spin-orbit splitting: 0.13 eV
Input masses: electron 1.0, hole 0.6 m_e
Input permittivity: 7.5; index: 3.0
Input couplings P=Q=Q_E: 0.5 hbar/angstrom
Input energy above gap: 0.05 eV
Input film: 500 nm at 300 K
Input phonon energy: 0.0136 eV
Input deformation potential: 2.0 eV/angstrom
Input density: 6.1 g/cm3
Input grain: 50 nm; field: 0.05 MV/cm
P in atomic units: 0.2646
Reduced mass: 0.3750 m_e
Slope C (dimensionless): 0.3479
k at this energy: 0.0702 1/angstrom
C*k: 0.0244 hbar/angstrom
Exciton radius: 1.058 nm
Exciton Rydberg: 0.0907 eV
Forbidden/allowed, no attraction: 1.589e-03
Forbidden/allowed, with attraction: 4.471e-03
Forbidden alpha, no attraction: 12.01 1/cm
Allowed alpha, no attraction: 7560 1/cm
Coulomb factor allowed: 8.464; forbidden: 23.820
Forbidden alpha, with attraction: 286.1 1/cm
Allowed alpha, with attraction: 63990 1/cm
Threshold alpha forbidden: 188.8 1/cm
Threshold alpha allowed: 65499 1/cm
Threshold forbidden/allowed: 2.882e-03
Film absorbs, forbidden: 1.42 %
Film absorbs, allowed: 95.9 %
p-line weights n=2..5 relative to n=2: 1.000, 0.351, 0.156, 0.082
Phonon occupation: 1.445
Phonon-assisted alpha (rough): 63 1/cm
Phonon-assisted/forbidden direct: 0.22
(Photon momentum * radius)^2: 1.20e-03
14-band strength/linear law at this k: 0.964
Hole energy/spin-orbit splitting: 0.240
Thermal energy: 0.0259 eV
Thermal energy/exciton Rydberg: 0.285
Exciton field scale: 0.857 MV/cm
Film field/exciton field scale: 0.058
(Exciton radius/grain size)^2: 4.48e-04
success
```
